# Dirac Points, Rotation Protection and Gap Opening in a Na3Bi Model: a program that tests the result

```python
"""
Four-band Dirac-semimetal model of the Na3Bi type.
Result under test: bands touch only at kz = +-kD = +-sqrt(M0/M1) on the
rotation axis; the crossing doublets differ in C3 eigenvalues; a coupling
beta*kz between states with Jz differing by 2 opens
  direct gap   D  = 2|beta| sqrt(kD^2 - beta^2/(4 M1^2)),
  indirect gap Eg = D sqrt(1 - (C1/M1)^2).
A coupling alpha*kz between states with Jz differing by 1 instead moves
the Dirac points off the axis.
Basis: S(+1/2), P(+3/2), S(-1/2), P(-3/2). Energies eV, lengths nm.
C0, C1, C2: common energy; M0, M1, M2: inversion term; A: linear coupling;
B3: cubic coupling.
"""
import numpy as np
from scipy.optimize import minimize, minimize_scalar
from scipy.constants import hbar, e as charge, k as boltzmann

C0, C1, C2 = -0.06, 0.08, -0.08
M0, M1, M2 = -0.09, -0.10, -0.10
A, B3 = 0.25, 0.01
BETA = 0.01
ALPHA = 0.01
rng = np.random.default_rng(7)


def hamiltonian(k, beta=0.0, alpha=0.0, cubic=B3):
    kx, ky, kz = k[..., 0], k[..., 1], k[..., 2]
    kp = kx + 1j * ky
    x, y = kz**2, kx**2 + ky**2
    common = C0 + C1 * x + C2 * y
    mass = M0 - M1 * x - M2 * y
    h = A * kp + alpha * kz
    b = cubic * kz * kp**2 + beta * kz
    H = np.zeros(kx.shape + (4, 4), complex)
    for i, sign in enumerate((1, -1, 1, -1)):
        H[..., i, i] = common + sign * mass
    H[..., 0, 1], H[..., 1, 0] = h, np.conj(h)
    H[..., 2, 3], H[..., 3, 2] = -np.conj(h), -h
    H[..., 3, 0] = H[..., 2, 1] = b
    H[..., 0, 3] = H[..., 1, 2] = np.conj(b)
    return H


def radicand(kp, kz, beta=0.0, alpha=0.0):
    mass = M0 - M1 * kz**2 - M2 * abs(kp)**2
    return (mass**2 + abs(A * kp + alpha * kz)**2
            + abs(B3 * kz * kp**2 + beta * kz)**2)


def levels(k, **kw):
    return np.linalg.eigvalsh(hamiltonian(np.asarray(k, float), **kw))


def gap(k, **kw):
    E = levels(k, **kw)
    return E[2] - E[1]


def search(function, starts):
    """Unrestricted local minimizations, each restarted once."""
    opts = dict(xatol=1e-7, fatol=1e-15, maxiter=3000, maxfev=6000)
    found = []
    for start in starts:
        point = start
        for _ in range(2):
            res = minimize(function, point, method="Nelder-Mead", options=opts)
            point = res.x
        found.append((res.fun, res.x))
    return found


# Symmetries, tested on the matrix itself
Jz = np.array([0.5, 1.5, -0.5, -1.5])
parity = np.diag([1.0, -1.0, 1.0, -1.0])
reversal = np.kron(np.array([[0, 1], [-1, 0]]), np.eye(2))


def rotation(theta):
    c, s = np.cos(theta), np.sin(theta)
    R = np.array([[c, -s, 0], [s, c, 0], [0, 0, 1]])
    return R, np.diag(np.exp(-1j * theta * Jz))


def violation(theta, k, **kw):
    R, U = rotation(theta)
    diff = hamiltonian(R @ k, **kw) - U @ hamiltonian(k, **kw) @ U.conj().T
    return abs(diff).max()


third = 2 * np.pi / 3
for _ in range(10):
    k = rng.uniform(-1, 1, 3)
    k[2] = rng.choice([-1, 1]) * rng.uniform(0.3, 1)
    assert violation(third, k) < 1e-13
    assert violation(third, k, beta=BETA) > 1e-3
    assert violation(third, k, alpha=ALPHA) > 1e-3
    assert violation(np.pi, k, beta=BETA) < 1e-13
    assert violation(np.pi, k, alpha=ALPHA) > 1e-3
    a, b = rng.normal(size=2) + 1j * rng.normal(size=2)
    H, Hm = (hamiltonian(q, alpha=a, beta=b) for q in (k, -k))
    assert np.allclose(parity @ H @ parity, Hm, atol=1e-13)
    assert np.allclose(reversal @ H.conj() @ reversal.T, Hm, atol=1e-13)
    root = np.sqrt(radicand(k[0] + 1j * k[1], k[2], beta=b, alpha=a))
    common = C0 + C1 * k[2]**2 + C2 * (k[0]**2 + k[1]**2)
    expected = common + root * np.array([-1, -1, 1, 1])
    assert np.allclose(levels(k, alpha=a, beta=b), expected, atol=1e-12)

# Dirac points: every unrestricted search must end at one of the two
kD = np.sqrt(M0 / M1)
starts = rng.uniform(-1.8, 1.8, (12, 3))
starts[:, 2] = np.where(np.arange(12) % 2, 1, -1) * rng.uniform(0.4, 1.8, 12)
ends = search(lambda k: gap(k)**2, starts)
for value, point in ends:
    assert np.sqrt(value) < 1e-6
    assert np.allclose(point, [0, 0, np.sign(point[2]) * kD], atol=1e-5)
assert {int(np.sign(p[2])) for _, p in ends} == {-1, 1}
kD_numeric = np.mean([abs(p[2]) for _, p in ends])
q = 1e-5
slope_z = gap([0, 0, kD + q]) / (2 * q)
slope_plane = gap([q, 0, kD]) / (2 * q)
assert abs(slope_z / (2 * abs(M1) * kD) - 1) < 1e-4
assert abs(slope_plane / A - 1) < 1e-4

# Rotation eigenvalues of the computed doublets on both sides of kD
U3 = rotation(third)[1]


def phases(kz, columns):
    V = np.linalg.eigh(hamiltonian(np.array([0, 0, kz])))[1][:, columns]
    lam = np.linalg.eigvals(V.conj().T @ U3 @ V)
    return np.sort(np.degrees(np.angle(lam)) % 360)


low, high = slice(0, 2), slice(2, 4)
inside_low, inside_high = phases(0.9 * kD, low), phases(0.9 * kD, high)
outside_low, outside_high = phases(1.1 * kD, low), phases(1.1 * kD, high)
assert np.allclose(inside_low, [60, 300]) and np.allclose(inside_high, 180)
assert np.allclose(outside_low, 180) and np.allclose(outside_high, [60, 300])

# A random axial term, symmetrized, cannot mix the doublets under C3 and PT
V = rng.normal(size=(4, 4)) + 1j * rng.normal(size=(4, 4))
V = V + V.conj().T
PT = parity @ reversal
assert np.allclose(PT @ PT.conj(), -np.eye(4))


def symmetrize(V, order):
    U = rotation(2 * np.pi / order)[1]
    W = sum(np.linalg.matrix_power(U, n) @ V
            @ np.linalg.matrix_power(U, n).conj().T for n in range(order))
    W = W / order
    return (W + PT @ W.conj() @ PT.T) / 2


W3, W2 = symmetrize(V, 3), symmetrize(V, 2)
assert np.allclose(W3, np.diag([W3[0, 0], W3[1, 1]] * 2), atol=1e-13)
assert abs(W2[0, 3]) > 1e-3 and abs(W2[0, 1]) < 1e-13


# Gap opened by beta: formula against minimization and a coarse 3D scan
def gap_results(beta, m0=M0):
    x0 = m0 / M1
    assert beta**2 < 2 * M1**2 * x0
    direct = 2 * abs(beta) * np.sqrt(x0 - beta**2 / (4 * M1**2))
    xm = x0 - beta**2 / (2 * M1**2)
    t = C1 / abs(M1)
    shrink = np.sqrt(1 - t**2)
    shift = t * direct / (2 * abs(M1) * shrink)
    assert xm > abs(shift)
    middle = C0 + C1 * xm
    half = direct * shrink / 2
    return dict(direct=direct, indirect=2 * half, kmin=np.sqrt(xm),
                kc=np.sqrt(xm - shift), kv=np.sqrt(xm + shift),
                ec=middle + half, ev=middle - half)


axis = np.linspace(-3, 3, 25)
mesh = np.stack(np.meshgrid(axis, axis, axis, indexing="ij"), axis=-1)
numeric = {}
for beta in (BETA, 0.05):
    g = gap_results(beta)
    some = starts[:6]
    d2, kd = min(search(lambda k: gap(k, beta=beta)**2, some),
                 key=lambda item: item[0])
    ec, kc = min(search(lambda k: levels(k, beta=beta)[2], some),
                 key=lambda item: item[0])
    ev, kv = min(search(lambda k: -levels(k, beta=beta)[1], some),
                 key=lambda item: item[0])
    assert abs(np.sqrt(d2) - g["direct"]) < 1e-8
    assert abs(ec - g["ec"]) < 1e-8 and abs(-ev - g["ev"]) < 1e-8
    for point, size in ((kd, g["kmin"]), (kc, g["kc"]), (kv, g["kv"])):
        assert np.allclose(point[:2], 0, atol=1e-4)
        assert abs(abs(point[2]) - size) < 1e-4
    E = np.linalg.eigvalsh(hamiltonian(mesh, beta=beta))
    assert (E[..., 2] - E[..., 1]).min() >= g["direct"] - 1e-10
    assert E[..., 2].min() >= g["ec"] - 1e-10
    assert E[..., 1].max() <= g["ev"] + 1e-10
    numeric[beta] = (np.sqrt(d2), ec + ev)
g = gap_results(BETA)

# Numbers behind the global bound, with s = kz^2 + (M2/M1) k_parallel^2
s_cut = 100.0
ratio = M2 / M1
bracket = A**2 - ratio * BETA**2 - 2 * s_cut * abs(BETA * B3)
edge = g["ec"] - C0
quad = (M2**2 - C2**2,
        A**2 - 2 * s_cut * abs(BETA * B3) - 2 * M0 * M2 + 2 * edge * C2,
        M0**2 - edge**2)
assert bracket > 0 and min(quad) > 0 and C2 <= C1 * ratio
far = C0 + M0 + min(C1 - M1, (C2 - M2) / ratio) * s_cut
assert far > g["ec"]
assert abs(M1) * (s_cut - kD**2) > g["direct"] / 2

# Alpha alone: displaced Dirac point, then small gap due to the cubic term
kz_a = np.sqrt(M0 / (M1 + M2 * ALPHA**2 / A**2))
kx_a = -ALPHA * kz_a / A
value, point = min(search(lambda k: gap(k, alpha=ALPHA, cubic=0.0)**2,
                          starts[:4]), key=lambda item: item[0])
assert np.sqrt(value) < 1e-6
assert np.allclose(point * np.sign(point[2]), [kx_a, 0, kz_a], atol=1e-5)
value, point = min(search(lambda k: gap(k, alpha=ALPHA)**2, starts[:4]),
                   key=lambda item: item[0])
alpha_gap = np.sqrt(value)
alpha_estimate = 2 * abs(B3) * kz_a * kx_a**2
assert abs(alpha_gap / alpha_estimate - 1) < 5e-3

# Sizes of neglected effects
period = 0.97  # nm, rough lattice period along the axis
kD_lattice = 2 / period * np.arcsin(kD * period / 2)


def lattice_gap(kz):
    K = 2 / period * np.sin(kz * period / 2)
    coupling = BETA * np.sin(kz * period) / period
    return 2 * np.hypot(M0 - M1 * K**2, coupling)


lat = minimize_scalar(lattice_gap, bounds=(0.5, 1.5), method="bounded",
                      options=dict(xatol=1e-9))
shifted = gap_results(BETA, 1.1 * M0)
kB = boltzmann / charge
hbar_eV = hbar / charge
lifetime = hbar_eV / g["indirect"]
merge = levels([0, 0, 0], beta=BETA)[2] - g["ec"]
fill = 0.010  # eV above the conduction edge
assert fill < merge


def carrier_density(nz, ny):
    kz_max, y_max = 2.0, 0.03
    kz = (np.arange(nz) + 0.5) * kz_max / nz
    y = (np.arange(ny) + 0.5) * y_max / ny
    phi = (np.arange(8) + 0.5) * 2 * np.pi / 8
    Z, Y, F = np.meshgrid(kz, y, phi, indexing="ij")
    E = C0 + C1 * Z**2 + C2 * Y
    E = E + np.sqrt(radicand(np.sqrt(Y) * np.exp(1j * F), Z, beta=BETA))
    occupied = E < g["ec"] + fill
    assert not occupied[:, -1].any() and not occupied[-1].any()
    volume = 2 * np.pi * kz_max * y_max * occupied.mean()
    return 2 * volume / (2 * np.pi)**3 * 1e21


density = carrier_density(600, 300)
assert abs(carrier_density(400, 200) / density - 1) < 0.02


def show(label, value, unit="", digits=5):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("C0", C0, "eV")
show("C1", C1, "eV nm^2")
show("C2", C2, "eV nm^2")
show("M0", M0, "eV")
show("M1", M1, "eV nm^2")
show("M2", M2, "eV nm^2")
show("A", A, "eV nm")
show("B3", B3, "eV nm^3")
show("beta", BETA, "eV nm")
show("alpha (separate case)", ALPHA, "eV nm")
show("kD formula", kD, "1/nm", 6)
show("kD from 3D search", kD_numeric, "1/nm", 6)
show("Dirac energy", C0 + C1 * kD**2, "eV")
show("hbar v along axis", slope_z, "eV nm")
show("v along axis", slope_z / hbar_eV * 1e-9, "m/s", 3)
show("v in plane", slope_plane / hbar_eV * 1e-9, "m/s", 3)
show("tilt C1/|M1|", C1 / abs(M1))
print("C3 phases, 0.9 kD, lower pair (deg):", np.round(inside_low, 3))
print("C3 phases, 0.9 kD, upper pair (deg):", np.round(inside_high, 3))
print("C3 phases, 1.1 kD, lower pair (deg):", np.round(outside_low, 3))
print("C3 phases, 1.1 kD, upper pair (deg):", np.round(outside_high, 3))
show("gap at original kD", 1e3 * gap([0, 0, kD], beta=BETA), "meV")
show("direct gap formula", 1e3 * g["direct"], "meV")
show("direct gap from search", 1e3 * numeric[BETA][0], "meV")
show("kz of direct gap", g["kmin"], "1/nm")
show("indirect gap formula", 1e3 * g["indirect"], "meV")
show("indirect gap from search", 1e3 * numeric[BETA][1], "meV")
show("kz of conduction minimum", g["kc"], "1/nm")
show("kz of valence maximum", g["kv"], "1/nm")
show("conduction edge", 1e3 * g["ec"], "meV")
show("valence edge", 1e3 * g["ev"], "meV")
show("beta=0.05 eV nm: direct gap", 1e3 * numeric[0.05][0], "meV")
show("beta=0.05 eV nm: indirect gap", 1e3 * numeric[0.05][1], "meV")
show("bound: s cutoff", s_cut, "1/nm^2")
show("bound: bracket at cutoff", bracket, "eV^2 nm^2")
show("bound: y^2 coefficient", quad[0], "eV^2 nm^4")
show("bound: y coefficient", quad[1], "eV^2 nm^2")
show("bound: constant", quad[2], "eV^2")
show("bound: conduction energy beyond cutoff >=", far, "eV")
show("alpha only: Dirac kx (B3=0)", kx_a, "1/nm")
show("alpha only: Dirac kz (B3=0)", kz_a, "1/nm")
show("alpha only: gap with B3", 1e3 * alpha_gap, "meV", 4)
show("rough lattice period", period, "nm")
show("lattice-corrected kD", kD_lattice, "1/nm")
show("lattice-corrected direct gap", 1e3 * lat.fun, "meV", 4)
show("direct gap with |M0| up 10%", 1e3 * shifted["direct"], "meV", 4)
show("kB T at 4 K", 4e3 * kB, "meV", 3)
show("kB T at 77 K", 77e3 * kB, "meV", 3)
show("kB T at 300 K", 300e3 * kB, "meV", 3)
show("indirect gap / kB", g["indirect"] / kB, "K", 4)
show("lifetime where hbar/tau = indirect gap", lifetime * 1e15, "fs", 3)
show("pocket merging above conduction edge", 1e3 * merge, "meV", 4)
show("chosen filling above conduction edge", 1e3 * fill, "meV")
show("electron density at that filling (T=0)", density, "cm^-3", 2)
print("OK")
```

Running it gives:

```
C0: -0.06 eV
C1: 0.08 eV nm^2
C2: -0.08 eV nm^2
M0: -0.09 eV
M1: -0.1 eV nm^2
M2: -0.1 eV nm^2
A: 0.25 eV nm
B3: 0.01 eV nm^3
beta: 0.01 eV nm
alpha (separate case): 0.01 eV nm
kD formula: 0.948683 1/nm
kD from 3D search: 0.948683 1/nm
Dirac energy: 0.012 eV
hbar v along axis: 0.18974 eV nm
v along axis: 2.88e+05 m/s
v in plane: 3.8e+05 m/s
tilt C1/|M1|: 0.8
C3 phases, 0.9 kD, lower pair (deg): [ 60. 300.]
C3 phases, 0.9 kD, upper pair (deg): [180. 180.]
C3 phases, 1.1 kD, lower pair (deg): [180. 180.]
C3 phases, 1.1 kD, upper pair (deg): [ 60. 300.]
gap at original kD: 18.974 meV
direct gap formula: 18.947 meV
direct gap from search: 18.947 meV
kz of direct gap: 0.94604 1/nm
indirect gap formula: 11.368 meV
indirect gap from search: 11.368 meV
kz of conduction minimum: 0.87675 1/nm
kz of valence maximum: 1.0106 1/nm
conduction edge: 17.284 meV
valence edge: 5.9158 meV
beta=0.05 eV nm: direct gap: 91.515 meV
beta=0.05 eV nm: indirect gap: 54.909 meV
bound: s cutoff: 100 1/nm^2
bound: bracket at cutoff: 0.0424 eV^2 nm^2
bound: y^2 coefficient: 0.0036 eV^2 nm^4
bound: y coefficient: 0.012135 eV^2 nm^2
bound: constant: 0.0021272 eV^2
bound: conduction energy beyond cutoff >=: 1.85 eV
alpha only: Dirac kx (B3=0): -0.037917 1/nm
alpha only: Dirac kz (B3=0): 0.94793 1/nm
alpha only: gap with B3: 0.02726 meV
rough lattice period: 0.97 nm
lattice-corrected kD: 0.98582 1/nm
lattice-corrected direct gap: 16.84 meV
direct gap with |M0| up 10%: 19.87 meV
kB T at 4 K: 0.345 meV
kB T at 77 K: 6.64 meV
kB T at 300 K: 25.9 meV
indirect gap / kB: 131.9 K
lifetime where hbar/tau = indirect gap: 57.9 fs
pocket merging above conduction edge: 12.72 meV
chosen filling above conduction edge: 10 meV
electron density at that filling (T=0): 2.5e+17 cm^-3
OK
```
